\section*{Integrated Density of States in One-Dimensional Gaussian White Noise}

\section{Scales and the form of the answer}

A particle of mass $m$ moves on a line with
\begin{equation}
H=-b\frac{d^2}{dx^2}+V(x),\qquad b=\frac{\hbar^2}{2m},\qquad
\langle V(x)V(x')\rangle=D\,\delta(x-x').
\end{equation}
The potential is Gaussian with zero mean, so the energy $E$ is measured from the mean potential. Let $N(E)$ be the number of levels below $E$ per unit length, for one spin and one valley, in the limit of infinite length.

The parameters $b$ and $D$ have dimensions energy$\times$length$^2$ and energy$^2\times$length. Hence $D/b^2$ is an inverse length cubed, and up to numerical factors there is one inverse length and one energy:
\begin{equation}
\sigma^2=\frac{D}{b^2},\qquad \kappa=\left(\frac{\sigma^2}{2}\right)^{1/3},\qquad E_0=b\kappa^2 .
\end{equation}
Dimensional analysis therefore requires $N(E)=\kappa\,g(E/E_0)$. Two derivations will give the function $g$:
\begin{equation}
N(E)=\frac{\kappa}{\pi^2\left[\mathrm{Ai}^2(X)+\mathrm{Bi}^2(X)\right]},\qquad X=-\frac{E}{E_0}.
\label{result}
\end{equation}

\section{From levels to a stationary current}

Put $\varepsilon=E/b$ and $\xi=V/b$, so that $\psi''=(\xi-\varepsilon)\psi$ and $\langle\xi\xi'\rangle=\sigma^2\delta(x-x')$. The logarithmic derivative $z=\psi'/\psi$ obeys $z'=\psi''/\psi-z^2$, which is the Riccati equation
\begin{equation}
z'=-z^2-\varepsilon+\xi(x).
\label{riccati}
\end{equation}

Take a box $0<x<L$ and start with $\psi(0)=0$, or $z(0^+)=+\infty$. To count levels, differentiate (\ref{riccati}) with respect to $\varepsilon$. With $u=\partial z/\partial\varepsilon$, one has $u'=-2zu-1$. Since $(\psi^2)'=2z\psi^2$, this is $(u\psi^2)'=-\psi^2$, and
\begin{equation}
\frac{\partial z(L)}{\partial\varepsilon}=-\frac{1}{\psi^2(L)}\int_0^L\psi^2\,dx<0 .
\end{equation}
As the energy rises, $z(L)$ falls. Each time it reaches $-\infty$ and reappears at $+\infty$, $\psi(L)=0$: an eigenvalue is passed and a node enters the box at $L$. Nodes cannot disappear inside or leave at $x=0$, since $\psi$ and $\psi'$ never vanish together. At sufficiently low energy there are no nodes. (For this argument the noise is first smoothed over a short length, which is then sent to zero.) The number of levels below $E$ is thus the number of interior nodes, and $N(E)$ is the density of nodes.

Over a short step $dx$, $z$ has mean increment $-(z^2+\varepsilon)dx$ and mean square increment $\sigma^2dx=2\kappa^3dx$. The noise does not multiply a function of $z$, so the It\^o and Stratonovich readings coincide. For a smooth test function $\phi(z)$ of bounded support,
\begin{equation}
\frac{d}{dx}\langle\phi\rangle=\left\langle-(z^2+\varepsilon)\phi'+\kappa^3\phi''\right\rangle .
\end{equation}
Integration by parts gives the equation for the probability density $P(z)$:
\begin{equation}
\frac{\partial P}{\partial x}=\frac{\partial}{\partial z}\left[(z^2+\varepsilon)P+\kappa^3\frac{\partial P}{\partial z}\right].
\end{equation}
The bracket is the current towards negative $z$. In the stationary state it is constant. At $z\to-\infty$ it counts passages to $-\infty$ per unit length, and each passage is one node. Therefore
\begin{equation}
\kappa^3P'+(z^2+\varepsilon)P=N,\qquad \int_{-\infty}^{\infty}P\,dz=1 .
\label{current}
\end{equation}
The normalization fixes $N$. At large $|z|$, $P\simeq N/z^2$ on both sides, as required by re-entry at $+\infty$.

\section{First derivation: integrate the density}

Let $\Phi(z)=(z^3/3+\varepsilon z)/\kappa^3$. Multiplying (\ref{current}) by $e^{\Phi}/\kappa^3$ gives $(e^\Phi P)'=(N/\kappa^3)e^\Phi$. A homogeneous term $Ce^{-\Phi(z)}$ would diverge at $z\to-\infty$, so $C=0$ and
\begin{equation}
P(z)=\frac{N}{\kappa^3}\int_{-\infty}^{z}e^{\Phi(u)-\Phi(z)}du .
\end{equation}
Set $u=z-y$, with $y>0$. Then
\begin{align}
\kappa^3[\Phi(z)-\Phi(z-y)]&=z^2y-zy^2+\frac{y^3}{3}+\varepsilon y\\
&=y\left(z-\frac y2\right)^2+\frac{y^3}{12}+\varepsilon y .
\end{align}
The integrand is positive, so the order of integration may be exchanged. The Gaussian integral over $z$ is $\sqrt{\pi\kappa^3/y}$, and normalization gives
\begin{equation}
\frac1N=\frac{\sqrt{\pi}}{\kappa^{3/2}}\int_0^\infty\frac{dy}{\sqrt y}
\exp\left[-\frac{y^3/12+\varepsilon y}{\kappa^3}\right].
\end{equation}
With $y=\kappa t$, $dy/\sqrt y=\sqrt\kappa\,dt/\sqrt t$ and $\varepsilon y/\kappa^3=-Xt$. Hence
\begin{equation}
\frac1N=\frac{\sqrt\pi}{\kappa}F(X),\qquad
F(X)=\int_0^\infty\frac{dt}{\sqrt t}\,e^{Xt-t^3/12}.
\label{F}
\end{equation}

To identify $F$, differentiate under the integral:
\begin{align}
F'''-4XF'-2F
&=\int_0^\infty\left(t^{5/2}-4Xt^{1/2}-2t^{-1/2}\right)e^{Xt-t^3/12}dt\\
&=\int_0^\infty\frac{d}{dt}\left[-4\sqrt t\,e^{Xt-t^3/12}\right]dt=0 .
\end{align}
Now let $w=fg$, where $f''=Xf$ and $g''=Xg$. Then $w''=2Xw+2f'g'$, and
\begin{equation}
w'''=2w+2Xw'+2X(fg'+f'g)=4Xw'+2w .
\end{equation}
The three independent products $\mathrm{Ai}^2$, $\mathrm{Ai}\,\mathrm{Bi}$ and $\mathrm{Bi}^2$ thus span the solutions, and $F=\alpha\mathrm{Ai}^2+\beta\mathrm{Ai}\,\mathrm{Bi}+\gamma\mathrm{Bi}^2$.

The constants follow from $X\to-\infty$. The substitution $t=s/|X|$ in (\ref{F}) gives $F\to\sqrt{\pi/|X|}$. In the same limit $\mathrm{Ai}$ and $\mathrm{Bi}$ approach $\pi^{-1/2}|X|^{-1/4}$ times $\sin\theta$ and $\cos\theta$, with $\theta=\frac23|X|^{3/2}+\frac\pi4$. The combination becomes
\begin{equation}
\frac{1}{\pi\sqrt{|X|}}\left[\frac{\alpha+\gamma}{2}+\frac{\gamma-\alpha}{2}\cos2\theta+\frac\beta2\sin2\theta\right].
\end{equation}
Absence of oscillation requires $\alpha=\gamma$ and $\beta=0$; the amplitude requires $\alpha=\pi^{3/2}$. Substitution of $F=\pi^{3/2}(\mathrm{Ai}^2+\mathrm{Bi}^2)$ in (\ref{F}) gives (\ref{result}).

\section{Second derivation: the slope of a transform}

Define $p(q)=\int P(z)e^{-iqz}dz$, so that $p(0)=1$. Multiplication by $z^2$ becomes $-d^2/dq^2$, and $P'$ becomes $iqp$. The constant $N$ in (\ref{current}) transforms into a delta function at $q=0$. Away from that point,
\begin{equation}
p''=(\varepsilon+i\kappa^3q)p .
\label{fourier}
\end{equation}
The current now appears in the slope at the origin. Write $P=N/(z^2+c^2)+R(z)$ with any $c>0$. From (\ref{current}), $R=O(z^{-4})$, so its transform has a continuous slope. The first term transforms into $(\pi N/c)e^{-c|q|}$, whose slope at $0^+$ is $-\pi N$. Thus
\begin{equation}
p'(0^+)=-\pi N-i\Lambda,\qquad \Lambda=\int_{-\infty}^{\infty}zR\,dz ,
\label{slope}
\end{equation}
where $\Lambda$ is real and equals the principal-value mean of $z$.

For $q>0$, try $p\propto G(X-i\kappa q)$ with $G''(Y)=YG(Y)$. Then
\begin{equation}
p''=(-i\kappa)^2(X-i\kappa q)p=(-\kappa^2X+i\kappa^3q)p ,
\end{equation}
which is (\ref{fourier}), since $\varepsilon=-\kappa^2X$. The transform must decay as $q\to\infty$, so $G(Y)$ must decay in the direction $Y=-i\infty$.

The required solution is $G=\mathrm{Ai}-i\,\mathrm{Bi}$. On the negative real axis its asymptotic form is proportional to $(-Y)^{-1/4}\exp[\frac{2i}{3}(-Y)^{3/2}]$. The solution of this pure exponential form is the one that decays throughout the sector $0<\arg(-Y)<2\pi/3$. The direction needed here has $\arg(-Y)=\pi/2$, inside this sector; there $i(-Y)^{3/2}$ has phase $5\pi/4$ and a negative real part.

Since $p(0)=1$, with all Airy functions taken at $X$,
\begin{align}
p'(0^+)&=-i\kappa\,\frac{\mathrm{Ai}'-i\mathrm{Bi}'}{\mathrm{Ai}-i\mathrm{Bi}}\\
&=-i\kappa\,\frac{(\mathrm{Ai}\,\mathrm{Ai}'+\mathrm{Bi}\,\mathrm{Bi}')
-i(\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\mathrm{Bi})}{\mathrm{Ai}^2+\mathrm{Bi}^2}.
\end{align}
The Wronskian $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\mathrm{Bi}$ is $1/\pi$, so the real part is $-\kappa/[\pi(\mathrm{Ai}^2+\mathrm{Bi}^2)]$. Equating it to $-\pi N$ gives (\ref{result}) again.

\section{What each derivation assumes}

Both derivations use node counting, a stationary state reached on a long line, and noise without memory. The first needs a positive density and the asymptotic amplitude of one integral. The second needs decay in a complex direction and the Wronskian, but no integral over the density.

The transform also accommodates other memoryless noise. If $\langle\exp(-iq\int_0^x\xi\,dx')\rangle=e^{x\lambda(q)}$, the term $i\kappa^3q$ in (\ref{fourier}) is replaced by $\lambda(q)/(iq)$. Gaussian noise has $\lambda=-\kappa^3q^2$; another $\lambda$ generally leads to functions other than Airy functions.

At $E=0$ the transform gives a further property of the stationary state. The decaying solution can then be written $p(q)=\mathrm{Ai}(e^{i\pi/6}\kappa q)/\mathrm{Ai}(0)$. Because $\int_0^\infty \sin(qz)\,dq/q=(\pi/2)\,\mathrm{sgn}\,z$,
\begin{equation}
\mathrm{Prob}(z>0)-\mathrm{Prob}(z<0)=-\frac2\pi\int_0^\infty\frac{\mathrm{Im}\,p(q)}{q}\,dq .
\end{equation}
Rotate the path of $s=e^{i\pi/6}\kappa q$ to the real axis. The straight part is real, and the small arc around $s=0$ contributes $-i\pi/6$. The difference is therefore $1/3$, and $\mathrm{Prob}(z>0)=2/3$. Simulation gives 0.6665.

\section{High and low energy}

For $E\gg E_0$, put $k=\sqrt\varepsilon$, so that $|X|=k^2/\kappa^2$. Expansion of $e^{-t^3/12}$ in (\ref{F}) gives
\begin{equation}
F\simeq\sqrt{\frac{\pi}{|X|}}\left[1-\frac{\Gamma(7/2)}{12\,\Gamma(1/2)|X|^3}\right],
\qquad
N\simeq\frac k\pi\left[1+\frac{5\kappa^6}{32k^6}\right],
\end{equation}
because $\Gamma(7/2)/\Gamma(1/2)=15/8$. The clean wire has $N=k/\pi$. At $E=6E_0$ the full ratio to the clean value is 1.000712; the correction formula gives 1.000723.

For $E\ll-E_0$, the exponent $Xt-t^3/12$ has its maximum at $t=2\sqrt X$. Its value there is $\frac43X^{3/2}$ and its second derivative is $-\sqrt X$. The Gaussian approximation gives $F\simeq\sqrt{\pi/X}\,e^{4X^{3/2}/3}$, hence
\begin{equation}
N\simeq\frac{\sqrt{|\varepsilon|}}{\pi}\exp\left[-\frac43\left(\frac{|E|}{E_0}\right)^{3/2}\right].
\end{equation}
At $E=-6E_0$ the full result is 0.985 of this law. In the Riccati picture, $z$ rests near the stable point $\sqrt{|\varepsilon|}$, and noise must carry it past the unstable point $-\sqrt{|\varepsilon|}$. The barrier of $z^3/3+\varepsilon z$ between them is $\frac43|\varepsilon|^{3/2}$, which divided by $\kappa^3$ is the exponent. Deep levels require rare potential wells.

Random Hamiltonians provide a test of the region between the limits. In units $\kappa=E_0=1$, 4000 samples of length 150, with the first 20 discarded and a spatial step of 0.05, give $N(0)=0.20055\pm0.00036$. The formula gives 0.20096. At $E=-2$ the values are $0.00929\pm0.00013$ and 0.00931. The uncertainties are standard errors.

\section{A silicon carbide wire under an amorphous oxide}

Consider a square wire of cubic SiC along $[100]$, of width $w=5$ nm, beneath an amorphous high-$k$ gate oxide. Short-range structural disorder in the oxide perturbs the channel. Averaging over many local configurations in the cross-section motivates a Gaussian potential, but does not prove it. The rough electron masses are $m_t=0.25m_e$ and $m_l=0.70m_e$. Hard-wall confinement favours the two X valleys whose heavy axis lies across the wire, and their mass along the wire is $m_t$.

For illustration, take an rms potential $v=30$ meV along the wire, with $\langle V(x)V(x')\rangle=v^2e^{-|x-x'|/\ell}$ and $\ell=0.5$ nm. The matching white-noise strength is the integral of this correlation:
\begin{align}
D&=2v^2\ell=2(30)^2(0.5)=900\ \mathrm{meV^2\,nm},\\
\kappa&=\left[\frac{900}{2(152.40)^2}\right]^{1/3}=0.2686\ \mathrm{nm^{-1}},\\
E_0&=152.40(0.2686)^2=10.99\ \mathrm{meV},
\end{align}
where $b=152.40$ meV nm$^2$. In atomic units $E_0=4.04\times10^{-4}$ hartree. At the mean band edge, $N(0)=0.20096\kappa=54$ levels per $\mu$m, where the clean wire has none. At 30 meV the white-noise and clean values are 142.2 and 141.2 per $\mu$m: the disorder matters mainly near the edge.

A direct diagonalization in physical units, with 40 wires of length 800 nm and a step of 0.2 nm, gives $N(0)=52.5$ per $\mu$m. This is 2.7\% below the formula; the fixed ends lower the count by about 0.7\%, and the standard error for 40 such wires is about 1.4\%, so the remainder is consistent with sampling scatter.

The finite correlation length changes the edge more. To second order in $V$, a zero-momentum state evaluated at energy $-bq^2$ has self-energy
\begin{align}
\Sigma&=-\frac{v^2}{2bq}\int_{-\infty}^{\infty}e^{-|x|/\ell-q|x|}dx
=-\frac{D}{2bq(1+q\ell)}\nonumber\\
&=-\frac{D}{2bq}+\frac{D\ell}{2b}+O(q\ell^2).
\end{align}
The first term is the white-noise value. The second is an upward shift $D\ell/(2b)=E_0\kappa\ell=1.48$ meV, independent of $q$. Applying it to the whole curve, $N(E)\to N(E-1.48\ \mathrm{meV})$, goes beyond this calculation and needs a test. Simulation with correlated noise gives $48.9\pm0.1$ per $\mu$m at $E=0$; the shifted formula gives 48.7. At $-20$ meV the unshifted, shifted and simulated values are 3.86, 2.81 and $2.70\pm0.04$ per $\mu$m. The shift accounts for most of the change. Without it, the white-noise value exceeds the simulated one by about 10\% at $E=0$ and by about 40\% at $-20$ meV, relative to the simulated value.

At 300 K, with the Fermi level held at $E=0$, the density for two spins and two valleys is
\begin{equation}
n=4\int_{-\infty}^{\infty}N(E)\left(-\frac{\partial f}{\partial E}\right)dE .
\end{equation}
The white-noise result is 308 electrons per $\mu$m, against 281 in the clean wire, an increase of about 10\%. The finite correlation length reduces this: a uniform 1.48 meV shift gives 298 per $\mu$m, an increase of about 6\%. The actual shift weakens at higher energy, and simulation with correlated noise gives about 300 per $\mu$m. Since $k_BT=25.85$ meV exceeds $E_0$, thermal averaging covers much more than the disordered edge.

Other bands matter at this temperature. The third valley lies higher by $b(\pi/w)^2(1-m_t/m_l)=38.7$ meV, and the next subband by $3b(\pi/w)^2m_t/m_l=64.5$ meV. Treated as clean, they add 75 and 36 electrons per $\mu$m; the same correlated disorder, taken with equal strength in every band, would raise these numbers to about 91 and 43 (white noise would give 101 and 45). The gaps are hard-wall values: a finite barrier of 2 eV, with the same masses outside, lowers them to about 30 and 57 meV and so fills these bands further. If disorder couples to the next subband as strongly as within the lowest, the levels move down by an estimated 3.4 meV, which outweighs the upward shift from the finite correlation length. Equal coupling is an assumption: for a potential that decays over 0.5 nm from one face and is correlated over 0.5 nm across it, the same estimate gives about 6 meV for the valley whose heavy axis is normal to that face and about 2 meV for the other. Widening the wire by 0.1 nm lowers its edge by 3.2 meV. Coupling between the two low valleys requires a large change of wave vector. The X minima lie on the zone boundary, so their separation is defined up to a reciprocal lattice vector. The shortest equivalent separation is $Q=2\pi/a$, directed along the wire, with lattice constant $a=0.436$ nm. For a correlation that is exponential along that direction, the factor $1/(1+Q^2\ell^2)$ gives a noise strength about 2\% of the intravalley value. (The numerical output uses the longer, unreduced separation $2\sqrt2\,\pi/a$, which gives 1\%.) This rough estimate omits the Bloch functions. It also omits coupling by the walls, which may supply the equivalent separations that lie across the wire.

The one-band count relies on the small width. At ten times the width, the subband spacing falls a hundredfold, to about 0.6 meV, and the one-band model fails at 300 K. The disorder strength is assumed, and is probably too large for short-range oxide disorder alone. The hard-wall state has little weight near the oxide: a potential that decays over 0.5 nm from one face would need an rms value of about 2 eV there to give 30 meV along the wire if it is also correlated over 0.5 nm across the face, and about 1 eV if it is uniform across the face. A potential that penetrates farther would be correlated over several nanometres. Doubling $v$ multiplies $E_0$ by $2^{4/3}=2.5$ and the white-noise $N(0)$ by $2^{2/3}=1.6$ (about 1.5 with the correlation length used here). Real oxides and their interfaces contain trapped charge, which breaks the short-range assumption. One elementary charge 3 nm away, with relative permittivity 10 and no gate screening, gives 48 meV, over four times $E_0$. A flat boundary with an oxide of permittivity 20 would lower this to 32 meV, still about three times $E_0$. For scale, moving $E$ by 30 meV from the edge already changes $N$ from 54 to 142 per $\mu$m.

Electron repulsion is of similar size. At a total density of 420 per $\mu$m (the white-noise lowest band plus the clean upper bands; correlated disorder in all three gives about 430), the repulsion at the mean spacing is 60 meV, for relative permittivity 10 and no screening by other charges. The example is therefore a one-particle level count, not a prediction of device charge. The field of this line charge at the wire surface, for oxide permittivity 20, is 0.24 MV/cm if the oxide surrounds the wire like a cylinder of radius $w/2$, and about 0.8 MV/cm if all the flux leaves through one face. Both lie below a rough breakdown scale of several MV/cm; the estimates omit field concentration at corners. The numerical output lists the inputs and the main values.

\section*{Values computed for the example and the checks}
\begin{verbatim}
SCALED TESTS (kappa = 1, E0 = 1)
E=-1.0: nodes 5, eigenvalues below 5
E= 0.0: nodes 19, eigenvalues below 19
E= 2.0: nodes 45, eigenvalues below 45
E=-2.0: N formula 0.00931, simulated 0.00929 +- 0.00013
E=-1.0: N formula 0.06864, simulated 0.06805 +- 0.00031
E= 0.0: N formula 0.20096, simulated 0.20055 +- 0.00036
E= 1.0: N formula 0.34041, simulated 0.34021 +- 0.00031
E= 3.0: N formula 0.55422, simulated 0.55453 +- 0.00022
P(z>0) at E=0: theory 0.6667, simulated 0.6665
N/(k/pi) at E=+6: 1.000712
N/(tail law) at E=-6: 0.9851
SiC WIRE: ROUGH INPUTS
masses: 0.25, 0.70 m_e; width 5.0 nm
rms disorder 30 meV; correlation 0.5 nm
permittivity: SiC 10, oxide 20
SiC lattice constant: 0.436 nm
SiC WIRE: RESULTS
hbar^2/2m: 152.40 meV nm^2
D: 900.0 meV^2 nm
kappa: 0.2686 nm^-1
E0: 10.99 meV = 4.040e-04 hartree
Levels per micrometre, one spin and one valley:
E= -20 meV: white 3.86, clean 0.00
  finite corr. 2.70 +- 0.04, shifted formula 2.81
E= -10 meV: white 21.02, clean 0.00
  finite corr. 17.17 +- 0.10, shifted formula 17.25
E=   0 meV: white 53.98, clean 0.00
  finite corr. 48.93 +- 0.12, shifted formula 48.70
E=  10 meV: white 88.28, clean 81.54
  finite corr. 83.87 +- 0.10, shifted formula 83.51
E=  30 meV: white 142.19, clean 141.23
  finite corr. 139.32 +- 0.08, shifted formula 138.78
diagonalized N(0): 52.53 per micrometre
kT at 300 K: 25.85 meV
electron density: disordered 308.4, clean 281.1 per micrometre
SiC WIRE: NEGLECTED EFFECTS
kappa*correlation length: 0.134
finite-correlation shift: 1.48 meV
third valley: 38.7 meV up, 75.4 electrons per micrometre
next subband: 64.5 meV up, 36.3 electrons per micrometre
subband-mixing shift, equal coupling: 3.43 meV
intervalley/intravalley noise strength: 0.0095
edge drop for 0.1 nm wider wire: 3.17 meV
trapped charge at 3 nm: 48.0 meV
repulsion at mean spacing: 60.5 meV
oxide field at wire surface: 0.242 MV/cm
\end{verbatim}
